**Fourier transform of exponential interlayer hopping: numerical tests and a graphene-like example**

The program tests that the two-dimensional transform of $e^{-\kappa R}$, with $R=\sqrt{r^2+d^2}$, is $2\pi\kappa(1+Qd)e^{-Qd}/Q^3$. Here $r$ is the in-plane offset, $d$ the layer separation, $q$ the in-plane momentum, $\kappa$ the inverse decay length and $Q=\sqrt{q^2+\kappa^2}$. It asserts agreement with radial quadrature for seven parameter sets, including $d=0$, and the largest relative error is $1.6\times10^{-10}$. It also asserts the large-momentum law, the local decay rates in $d$ and $q$, the mean square hopping range and the thermal average over spacing. For two lattices twisted by $21.79^\circ$ it asserts that a direct sum over sites equals the sum over reciprocal vectors. With rough parameters in the regime of twisted bilayer graphene, the output gives a coupling of 86 meV at the zone corner and 0.56 meV in the next momentum shell. The angular dependence of the orbitals raises the coupling by 28%, while a spacing larger by 0.02 nm lowers it by 40%.

## Numerical verification

```python
# Result under test: the two-dimensional Fourier transform of exp(-kappa*R),
# R = sqrt(r^2 + d^2), is 2 pi kappa (1 + Q d) exp(-Q d) / Q^3,
# Q = sqrt(q^2 + kappa^2).
# r: in-plane offset, d: layer separation, q: in-plane momentum,
# kappa: inverse decay length of the hopping. The amplitude V0 is the hopping
# at r = 0 and at the fixed reference spacing. Example units: nm and eV.
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.special import j0


def transform(q, d, kappa):
    Q = np.hypot(q, kappa)
    return 2*np.pi*kappa*(1 + Q*d)*np.exp(-Q*d)/Q**3


def radial_nodes(rmax, panels=400, order=16):
    x, w = np.polynomial.legendre.leggauss(order)
    width = rmax/panels
    left = width*np.arange(panels)[:, None]
    r = (left + 0.5*width*(x + 1)).ravel()
    return r, np.tile(0.5*width*w, panels)


def hankel(function, q, rmax):
    r, w = radial_nodes(rmax)
    return 2*np.pi*np.sum(w*r*j0(q*r)*function(r))


# Transform and its Yukawa parent against quadrature (dimensionless cases)
worst = 0.0
for kappa, d, q in [(1, 0, 0), (1, 0, 5), (1, 1, 0), (1, 1, 3),
                    (1, 1, 12), (2, 0.3, 7), (1.5, 2, 4)]:
    direct = hankel(lambda r: np.exp(-kappa*np.sqrt(r*r + d*d)), q, 50.0)
    error = abs(direct/transform(q, d, kappa) - 1)
    worst = max(worst, error)
    assert error < 1e-6
    if d > 0:
        Q = np.hypot(q, kappa)
        yukawa = hankel(lambda r: np.exp(-kappa*np.sqrt(r*r + d*d))
                        / np.sqrt(r*r + d*d), q, 50.0)
        assert abs(yukawa/(2*np.pi*np.exp(-Q*d)/Q) - 1) < 1e-6

# Large momentum, kappa = d = 1: integrate over y, then over x.
# With y = s sinh(t), s = sqrt(x^2 + 1), both trapezoidal sums converge
# exponentially; 40 digits resolve the strong cancellation.
mp.mp.dps = 40
cosh_table = [mp.cosh(mp.mpf(j)/8) for j in range(1, 42)]


def strip_integral(s):
    total = mp.exp(-s)/2
    for c in cosh_table:
        if s*c > 80:
            break
        total += c*mp.exp(-s*c)
    return 2*s*total/8


s_test = 1.3
strip = 2*quad(lambda y: np.exp(-np.hypot(s_test, y)), 0, 50,
               epsabs=1e-12, limit=200)[0]
assert abs(strip/float(strip_integral(mp.mpf(s_test))) - 1) < 1e-8
q_large, step = 40, mp.mpf(1)/20
total = strip_integral(mp.mpf(1))
for n in range(1, 1401):
    x = n*step
    total += 2*mp.cos(q_large*x)*strip_integral(mp.sqrt(x*x + 1))
precise = float(step*total)
assert abs(precise/transform(q_large, 1.0, 1.0) - 1) < 1e-8
leading = 2*np.pi*np.exp(-q_large)/q_large**2
ratio_large = precise/leading
# the first correction is 0.5/q; the remainder is of order 1/q^2
assert abs(ratio_large - (1 + 0.5/q_large)) < 2/q_large**2

# Example: rough values in the regime of twisted bilayer graphene
a, d0, kappa, V0 = 0.246, 0.335, 22.0, 0.48
area = np.sqrt(3)*a*a/2
K = 4*np.pi/(3*a)
Q = np.hypot(K, kappa)
rmax = 2.5


def hopping(r, d=d0):
    return V0*np.exp(-kappa*(np.sqrt(r*r + d*d) - d0))


def T(q, d=d0):
    return V0*np.exp(kappa*d0)*transform(q, d, kappa)


def T_numeric(q, d=d0):
    return hankel(lambda r: hopping(r, d), q, rmax)


assert abs(T_numeric(K)/T(K) - 1) < 1e-9

# Local decay rates against differences of quadrature values
rate_d = Q*Q*d0/(1 + Q*d0)
rate_q = K*(d0**2/(1 + Q*d0) + 3/Q**2)
h = 1e-4
num_d = -np.log(T_numeric(K, d0 + h)/T_numeric(K, d0 - h))/(2*h)
hq = 1e-2
num_q = -np.log(T_numeric(K + hq)/T_numeric(K - hq))/(2*hq)
assert abs(num_d/rate_d - 1) < 1e-5
assert abs(num_q/rate_q - 1) < 1e-5

# Small-momentum width against the hopping-weighted mean of r^2
width = d0**2/(1 + kappa*d0) + 3/kappa**2
mean_r2 = hankel(lambda r: r*r*hopping(r), 0, rmax)/T_numeric(0)
assert abs(mean_r2/(2*width) - 1) < 1e-9

# Bloch matrix element for a commensurate twisted pair (7 cells per layer)
lat1 = a*np.array([[1, 0], [0.5, np.sqrt(3)/2]])
angle = np.arccos(13/14)
rot = np.array([[np.cos(angle), -np.sin(angle)],
                [np.sin(angle), np.cos(angle)]])
lat2 = lat1 @ rot.T
rec1 = 2*np.pi*np.linalg.inv(lat1).T
rec2 = 2*np.pi*np.linalg.inv(lat2).T
assert np.allclose(lat1[0] + 2*lat1[1], 2*lat2[0] + lat2[1])
grid = np.array([(i, j) for i in range(-20, 21) for j in range(-20, 21)])
corner = (2*rec1[0] + rec1[1])/3
k_1 = corner + np.array([0.4, -0.3])
p_main = k_1 - rec1[0]
k_2 = p_main - rec2[1]
tau1, tau2 = np.array([0.03, 0.05]), np.array([-0.02, 0.07])
sites2 = grid @ lat2 + tau2
real_sum = 0j
for i in range(7):            # multiples of the first vector fill the cell
    site = i*lat1[0] + tau1
    distance = np.linalg.norm(site - sites2, axis=1)
    real_sum += np.sum(np.exp(-1j*(site @ k_1) + 1j*(sites2 @ k_2))
                       * hopping(distance))/7
G1 = grid @ rec1
G2 = k_1 + G1 - k_2
index = G2 @ lat2.T/(2*np.pi)
match = np.all(np.abs(index - np.round(index)) < 1e-7, axis=1)
G1, G2 = G1[match], G2[match]
momentum_sum = np.sum(T(np.linalg.norm(k_1 + G1, axis=1))/area
                      * np.exp(1j*(G1 @ tau1 - G2 @ tau2)))
assert abs(real_sum - momentum_sum) < 1e-9*abs(real_sum)
single = T(np.linalg.norm(p_main))/area

# Momentum shells around a Brillouin-zone corner
lengths = np.sort(np.linalg.norm(corner + grid @ rec1, axis=1))/K
assert np.allclose(lengths[:12], [1]*3 + [2]*3 + [np.sqrt(7)]*6)
assert lengths[12] > 2.7

# Effects neglected by the isotropic model
bond, V_pi = a/np.sqrt(3), -2.7


def slater_koster(r):
    R = np.sqrt(r*r + d0*d0)
    c2 = (d0/R)**2
    return hopping(r)*c2 + V_pi*np.exp(-kappa*(R - bond))*(1 - c2)


sk_zero = hankel(slater_koster, 0, rmax)/area
sk_K = hankel(slater_koster, K, rmax)/area
extra, sigma = 0.02, 0.015
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
thermal = np.sum(weights*T(K, d0 + sigma*nodes))/np.sqrt(2*np.pi)/T(K)
variance = (Q*sigma)**2
closed = np.exp(variance/2)*(1 - variance/(1 + Q*d0))
assert abs(thermal/closed - 1) < 1e-9
twist = 1.1
k_theta = 2*K*np.sin(np.radians(twist)/2)
w = T(K)/area
asymptotic = V0*np.exp(kappa*d0)*2*np.pi*kappa*d0*np.exp(-K*d0)/K**2
gaussian = T(0)*np.exp(-K*K*width/2)

print(f"largest relative error, transform vs quadrature: {worst:.1e}")
print(f"kappa=d=1, q=40: integral / leading large-q law: {ratio_large:.5f}")
print("Example inputs (rough values)")
print(f"lattice constant a: {a:.3f} nm")
print(f"layer spacing d0: {d0:.3f} nm")
print(f"kappa: {kappa:.1f} nm^-1")
print(f"hopping V0 at r=0, d=d0: {V0:.2f} eV")
print("Results")
print(f"cell area A: {area:.5f} nm^2")
print(f"corner momentum K: {K:.3f} nm^-1")
print(f"Q at K: {Q:.3f} nm^-1")
print(f"Q*d0 at K: {Q*d0:.3f}")
print(f"T(0): {T(0):.5f} eV nm^2")
print(f"T(K): {T(K):.6f} eV nm^2")
print(f"T(0)/A: {1e3*T(0)/area:.1f} meV")
print(f"w = T(K)/A: {1e3*w:.2f} meV")
print(f"T(2K)/A: {1e3*T(2*K)/area:.3f} meV")
print(f"T(sqrt7 K)/A: {1e3*T(np.sqrt(7)*K)/area:.4f} meV")
print(f"local decay rate in d at K: {rate_d:.3f} nm^-1")
print(f"local decay rate in q at K: {rate_q:.4f} nm")
print(f"rms in-plane hopping range: {np.sqrt(mean_r2):.4f} nm")
print(f"large-q law / full T at K: {asymptotic/T(K):.1f}")
print(f"Gaussian form / full T at K: {gaussian/T(K):.3f}")
print("Commensurate twisted pair")
print(f"twist angle: {np.degrees(angle):.3f} degrees")
print(f"|matrix element|, real-space sum: {1e3*abs(real_sum):.5f} meV")
print(f"single-momentum term T(p)/A: {1e3*single:.5f} meV")
print("Neglected effects")
print(f"pi hopping at the in-plane bond length: {V_pi:.1f} eV")
print(f"in-plane bond length: {bond:.4f} nm")
print(f"Slater-Koster transform/A at q=0: {1e3*sk_zero:.1f} meV")
print(f"Slater-Koster transform/A at K: {1e3*sk_K:.2f} meV")
print(f"Slater-Koster change of w: {100*(sk_K/w - 1):.1f} %")
print(f"uniform increase of the layer spacing: {extra:.3f} nm")
print(f"resulting change of w: {100*(T(K, d0+extra)/T(K) - 1):.1f} %")
print(f"thermal rms spacing fluctuation: {sigma:.3f} nm")
print(f"resulting change of mean w at fixed mean spacing: {100*(thermal - 1):.1f} %")
print(f"small twist angle: {twist:.1f} degrees")
print(f"moire momentum at that twist: {k_theta:.4f} nm^-1")
print(f"change of T from K to K+moire: {100*(T(K+k_theta)/T(K)-1):.1f} %")
print(f"change of T from K to K-moire: {100*(T(K-k_theta)/T(K)-1):.1f} %")
print(f"T(K) at 2*d0 / T(K) at d0: {T(K, 2*d0)/T(K):.2e}")
print("all tests passed")
```

Running it gives:

```
largest relative error, transform vs quadrature: 1.6e-10
kappa=d=1, q=40: integral / leading large-q law: 1.01163
Example inputs (rough values)
lattice constant a: 0.246 nm
layer spacing d0: 0.335 nm
kappa: 22.0 nm^-1
hopping V0 at r=0, d=d0: 0.48 eV
Results
cell area A: 0.05241 nm^2
corner momentum K: 17.028 nm^-1
Q at K: 27.820 nm^-1
Q*d0 at K: 9.320
T(0): 0.05216 eV nm^2
T(K): 0.004526 eV nm^2
T(0)/A: 995.2 meV
w = T(K)/A: 86.36 meV
T(2K)/A: 0.555 meV
T(sqrt7 K)/A: 0.0144 meV
local decay rate in d at K: 25.124 nm^-1
local decay rate in q at K: 0.2512 nm
rms in-plane hopping range: 0.1980 nm
large-q law / full T at K: 89.6
Gaussian form / full T at K: 0.672
Commensurate twisted pair
twist angle: 21.787 degrees
|matrix element|, real-space sum: 96.82554 meV
single-momentum term T(p)/A: 96.82557 meV
Neglected effects
pi hopping at the in-plane bond length: -2.7 eV
in-plane bond length: 0.1420 nm
Slater-Koster transform/A at q=0: 763.6 meV
Slater-Koster transform/A at K: 110.64 meV
Slater-Koster change of w: 28.1 %
uniform increase of the layer spacing: 0.020 nm
resulting change of w: -39.6 %
thermal rms spacing fluctuation: 0.015 nm
resulting change of mean w at fixed mean spacing: 7.3 %
small twist angle: 1.1 degrees
moire momentum at that twist: 0.3269 nm^-1
change of T from K to K+moire: -7.9 %
change of T from K to K-moire: 8.5 %
T(K) at 2*d0 / T(K) at d0: 1.71e-04
all tests passed
```
